**Odd channel numbers in a zigzag graphene ribbon**

The program tests $G=(2e^2/h)M(E)$ with $M=1+2n$, where $n$ is the number of subband thresholds $E_j$ below $|E|$, for $0<|E|<t$. Here $N$ is the number of zigzag rows, $t$ the nearest-neighbour hopping and $k$ the Bloch phase per period. It asserts the channel count by diagonalization for $N=2$ to 11, and the dispersion and the first three thresholds for $N=30$. For $N=30$ it also asserts that the Green-function transmission agrees with the odd integer at the centre of every plateau below $t$, for both signs of energy. The output shows 1, 3 and 5 channels on the first three plateaus, 29 on the last one below $t$, and 30 just above $t$. Further assertions compare the thermal channel number with a sum over bands and confirm that second-neighbour hopping leaves the number odd in the scanned window. The program also estimates a mean-field magnetic gap of 0.16 eV and the loss of transmission caused by one missing edge atom at the centres of the first three plateaus. The loss is below 1% there, but it can be much larger close to a threshold.

## Check in Python

```python
"""Conductance of a pristine zigzag graphene ribbon, nearest-neighbour model.

Result under test: for 0 < |E| < t the conductance is (2e^2/h) M(E), with
M(E) = 1 + 2 * (number of thresholds E_j below |E|), 1 <= j < N/2,
E_j = t sqrt(1 + N(N+2) sin(s_j)^2)/(N+1), tan((N+1)s_j) = (N+1) tan(s_j).
N: number of zigzag rows; t: hopping; k: Bloch phase per period a;
g = 2 cos(k/2); s: transverse phase. Internally energies are in units of t.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def ribbon(n_rows, second=0.0):
    """Hopping blocks to cells -1, 0, +1, built from atomic coordinates."""
    m = np.arange(n_rows)
    x = np.stack([(m / 2) % 1, (m / 2 + 0.5) % 1], axis=1).ravel()
    y0 = m * np.sqrt(3) / 2
    y = np.stack([y0, y0 + 0.5 / np.sqrt(3)], axis=1).ravel()
    blocks = {}
    for cell in (-1, 0, 1):
        dx = x[None, :] + cell - x[:, None]
        dist = np.hypot(dx, y[None, :] - y[:, None])
        hop = -1.0 * (abs(dist - 1 / np.sqrt(3)) < 1e-6)
        hop = hop + second * (abs(dist - 1) < 1e-6)
        blocks[cell] = (hop, dx)
    return blocks


def bloch(blocks, k):
    """Bloch matrices; phases use true displacements, so they are real."""
    k = np.atleast_1d(k)[:, None, None]
    return sum(hop * np.cos(k * dx) for hop, dx in blocks.values())


def crossings(bands, energy):
    """Number of times the bands cross the level between k=0 and k=pi."""
    above = bands > energy
    return int(np.sum(above[1:] != above[:-1]))


def thresholds(n_rows):
    """Subband thresholds below t, from roots of the equation for s_j."""
    n1 = n_rows + 1

    def h(s):
        return np.cos(s) * np.sin(n1 * s) - n1 * np.sin(s) * np.cos(n1 * s)
    result = []
    for j in range(1, (n_rows + 1) // 2):
        s = brentq(h, j * np.pi / n_rows, (j + 0.5) * np.pi / n1, xtol=1e-14)
        result.append(np.sqrt(1 + n_rows * (n_rows + 2) * np.sin(s)**2) / n1)
    return np.array(result)


def transmission(blocks, energy, onsite=None, eta=1e-7):
    """Green-function transmission through one cell between ribbon leads."""
    h00 = blocks[0][0].astype(complex)
    alpha = blocks[1][0].astype(complex)
    beta = alpha.conj().T.copy()
    z = (energy + 1j * eta) * np.eye(len(h00))
    bulk, right, left = h00.copy(), h00.copy(), h00.copy()
    for _ in range(70):
        green = np.linalg.inv(z - bulk)
        agb, bga = alpha @ green @ beta, beta @ green @ alpha
        right, left, bulk = right + agb, left + bga, bulk + agb + bga
        alpha, beta = alpha @ green @ alpha, beta @ green @ beta
        if max(abs(alpha).max(), abs(beta).max()) < 1e-12:
            break
    else:
        raise RuntimeError("decimation did not converge")
    sig_r, sig_l = right - h00, left - h00
    centre = h00 if onsite is None else h00 + np.diag(onsite)
    green = np.linalg.inv(z - centre - sig_r - sig_l)
    gam_r = 1j * (sig_r - sig_r.conj().T)
    gam_l = 1j * (sig_l - sig_l.conj().T)
    return np.trace(gam_l @ green @ gam_r @ green.conj().T).real


k_grid = np.linspace(0, np.pi - 1e-6, 2001)

# Band counting for several widths, even and odd
for n in range(2, 12):
    bands_n = np.linalg.eigvalsh(bloch(ribbon(n), k_grid))
    edges = np.concatenate([[0.0], thresholds(n), [1.0]])
    for i, e in enumerate((edges[1:] + edges[:-1]) / 2):
        assert crossings(bands_n, e) == 2 * i + 1
        assert crossings(bands_n, -e) == 2 * i + 1

# Worked example: rough typical graphene parameters
N, t_eV, a_nm = 30, 2.7, 0.246
lattice = ribbon(N)
bands = np.linalg.eigvalsh(bloch(lattice, k_grid))
E_th = thresholds(N)


def level(k, index):
    return np.linalg.eigvalsh(bloch(lattice, k))[0, index]


# Dispersion formula against diagonalization, all branches
for j in range(N):
    if j == 0:
        s = 0.5 * np.pi / (N + 1)
    else:
        s = 0.7 * j * np.pi / N + 0.3 * (j + 1) * np.pi / (N + 1)
    g = np.sin(N * s) / np.sin((N + 1) * s)
    e = np.sin(s) / abs(np.sin((N + 1) * s))
    assert 0 < g < 2
    assert abs(level(2 * np.arccos(g / 2), N + j) - e) < 1e-9
decay = 0.1
g = np.sinh(N * decay) / np.sinh((N + 1) * decay)
e = np.sinh(decay) / np.sinh((N + 1) * decay)
assert abs(level(2 * np.arccos(g / 2), N) - e) < 1e-9
g_edge = 0.8
e_edge = level(2 * np.arccos(g_edge / 2), N)
e_edge_formula = (1 - g_edge**2) * g_edge**N
assert abs(e_edge / e_edge_formula - 1) < 1e-3

# Thresholds against numerical band minima; wide-ribbon limit
x_roots = np.array([brentq(lambda x: np.sin(x) - x * np.cos(x),
                           j * np.pi, (j + 0.5) * np.pi) for j in (1, 2, 3)])
E_wide = np.sqrt(1 + x_roots**2) / (N + 1)
E_min = []
for j in (1, 2, 3):
    fit = minimize_scalar(level, bounds=(1.6, 3.0), args=(N + j,),
                          method="bounded", options={"xatol": 1e-8})
    E_min.append(fit.fun)
assert np.allclose(E_min, E_th[:3], atol=1e-9)
assert np.all(abs(E_wide / E_th[:3] - 1) < 0.03)

# Green-function transmission on every plateau below t, both signs
edges = np.concatenate([[0.0], E_th, [1.0]])
mids = (edges[1:] + edges[:-1]) / 2
T_plus = np.array([transmission(lattice, e) for e in mids])
T_minus = np.array([transmission(lattice, -e) for e in mids])
odd = 2 * np.arange(len(mids)) + 1
deviation = max(abs(T_plus - odd).max(), abs(T_minus - odd).max())
assert deviation < 1e-3

# Just above t the number of channels equals N, here even
E_zone = bands[0, N]
e_above = (1 + E_zone) / 2
T_above = transmission(lattice, e_above)
assert crossings(bands, e_above) == N and abs(T_above - N) < 1e-2

# Neglected effect: temperature. Total variation of the Fermi function
# along the bands is the thermal channel number by definition.
temp = 300.0
kT = const.k * temp / const.e / t_eV


def fermi(e):
    return 0.5 * (1 - np.tanh(e / (2 * kT)))


mu = E_th[0] + 0.25 * (E_th[1] - E_th[0])
M_hot = 1 + 2 * np.sum(fermi(E_th - mu) + fermi(E_th + mu))
M_hot_bands = np.sum(abs(np.diff(fermi(bands - mu), axis=0)))
assert abs(M_hot - M_hot_bands) < 2e-3

# Neglected effect: second-neighbour hopping, matrix element +t2 (nearest: -t).
# The opposite sign of t2 mirrors the results about the Dirac point.
t2_eV = 0.1
t2 = t2_eV / t_eV
bands2 = np.linalg.eigvalsh(bloch(ribbon(N, t2), k_grid))
dirac = -3 * t2
scan = np.linspace(-0.3, 0.3, 701)
counts = np.array([crossings(bands2, dirac + e / t_eV) for e in scan])
assert np.all(counts % 2 == 1)
changed = scan[counts != 1]
assert len(changed) > 0
up2 = (bands2[:, N + 1].min() - dirac) * t_eV
down2 = (dirac - bands2[:, N - 2].max()) * t_eV
edge_top = (bands2[-1, N] - dirac) * t_eV
assert abs(edge_top - t2_eV) < 1e-5

# Neglected effect: edge magnetism of the neutral ribbon, mean field.
# Spin-down density is the inversion image of the spin-up density.
U_eV = 2.7
U = U_eV / t_eV
k_scf = (np.arange(48) + 0.5) * np.pi / 48
H_scf = bloch(lattice, k_scf)
n_up = np.full(2 * N, 0.5)
n_up[0], n_up[-1] = 0.8, 0.2
for _ in range(200):
    vec = np.linalg.eigh(H_scf + np.diag(U * (n_up[::-1] - 0.5)))[1]
    new = np.mean(np.sum(vec[:, :, :N]**2, axis=2), axis=0)
    change = abs(new - n_up).max()
    n_up = new
    if change < 1e-5:
        break
assert change < 1e-5
bands_U = np.linalg.eigvalsh(bloch(lattice, k_grid[::5])
                             + np.diag(U * (n_up[::-1] - 0.5)))
gap = (bands_U[:, N].min() - bands_U[:, N - 1].max()) * t_eV
moment = n_up[0] - n_up[-1]
assert 0 < gap / 2 < E_th[0] * t_eV

# Neglected effect: one missing edge atom
remove = np.zeros(2 * N)
remove[0] = 1e6
T_vac = [transmission(lattice, e, remove) for e in mids[:3]]
assert all(0 <= T < M + 1e-3 for T, M in zip(T_vac, odd))

G0 = 2 * const.e**2 / const.h * 1e6
print(f"Rows N = {N}")
print(f"Hopping t = {t_eV} eV; period a = {a_nm} nm")
print(f"Width between edge atoms = {a_nm*(1.5*N-1)/np.sqrt(3):.2f} nm")
print(f"Effective width (N+1)*sqrt(3)a/2 = "
      f"{a_nm*(N+1)*np.sqrt(3)/2:.2f} nm")
print(f"Conductance unit 2e^2/h = {G0:.3f} uS")
for j in range(3):
    print(f"Threshold {j+1}: exact {E_th[j]*t_eV:.4f} eV, band minimum "
          f"{E_min[j]*t_eV:.4f} eV")
    print(f"  root x = {x_roots[j]:.4f}, wide-ribbon value "
          f"{E_wide[j]*t_eV:.4f} eV")
for j in range(3):
    print(f"Plateau {j+1}: E = {mids[j]*t_eV:.4f} eV, T(+E) = "
          f"{T_plus[j]:.5f}, T(-E) = {T_minus[j]:.5f}")
    print(f"  conductance = {T_plus[j]*G0:.2f} uS")
print(f"Number of plateaus below t = {len(mids)}")
print(f"Channels on last plateau below t = {T_plus[-1]:.4f}")
print(f"Largest |T - odd integer|, all plateaus = {deviation:.1e}")
print(f"Just above t: E = {e_above*t_eV:.4f} eV, T = {T_above:.4f}")
print(f"Edge band at g = {g_edge}: E = {e_edge*t_eV*1e3:.4f} meV, "
      f"formula {e_edge_formula*t_eV*1e3:.4f} meV")
print(f"Temperature = {temp:.0f} K, kT = {kT*t_eV*1e3:.2f} meV")
print(f"10-90% width of thermal step = {2*np.log(9)*kT*t_eV:.4f} eV")
print(f"Second plateau width = {(E_th[1]-E_th[0])*t_eV:.4f} eV")
print(f"Quarter-way into it: mu = {mu*t_eV:.4f} eV")
print(f"  thermal channel number: formula {M_hot:.4f}, "
      f"bands {M_hot_bands:.4f}")
print(f"Second-neighbour matrix element = +{t2_eV} eV (energies from Dirac point)")
print(f"  edge level at k = pi: {edge_top:.4f} eV")
print(f"  channel numbers found within 0.3 eV: "
      f"{[int(c) for c in np.unique(counts)]}")
print(f"  number differs from 1 between {changed.min():.3f} and "
      f"{changed.max():.3f} eV")
print(f"  first threshold: electrons {up2:.4f} eV, holes {down2:.4f} eV")
print(f"On-site repulsion U = {U_eV} eV, mean field, neutral ribbon")
print(f"  gap = {gap:.4f} eV; edge-atom n_up - n_down = {moment:.4f}")
for j in range(3):
    print(f"One edge atom missing, E = {mids[j]*t_eV:.4f} eV: "
          f"T = {T_vac[j]:.4f} of {odd[j]}")
print("OK")
```

Printed output:

```
Rows N = 30
Hopping t = 2.7 eV; period a = 0.246 nm
Width between edge atoms = 6.25 nm
Effective width (N+1)*sqrt(3)a/2 = 6.60 nm
Conductance unit 2e^2/h = 77.481 uS
Threshold 1: exact 0.3995 eV, band minimum 0.3995 eV
  root x = 4.4934, wide-ribbon value 0.4009 eV
Threshold 2: exact 0.6715 eV, band minimum 0.6715 eV
  root x = 7.7253, wide-ribbon value 0.6785 eV
Threshold 3: exact 0.9341 eV, band minimum 0.9341 eV
  root x = 10.9041, wide-ribbon value 0.9537 eV
Plateau 1: E = 0.1998 eV, T(+E) = 1.00000, T(-E) = 1.00000
  conductance = 77.48 uS
Plateau 2: E = 0.5355 eV, T(+E) = 3.00000, T(-E) = 3.00000
  conductance = 232.44 uS
Plateau 3: E = 0.8028 eV, T(+E) = 5.00000, T(-E) = 5.00000
  conductance = 387.40 uS
Number of plateaus below t = 15
Channels on last plateau below t = 29.0000
Largest |T - odd integer|, all plateaus = 2.0e-05
Just above t: E = 2.7129 eV, T = 30.0000
Edge band at g = 0.8: E = 1.2033 meV, formula 1.2033 meV
Temperature = 300 K, kT = 25.85 meV
10-90% width of thermal step = 0.1136 eV
Second plateau width = 0.2719 eV
Quarter-way into it: mu = 0.4675 eV
  thermal channel number: formula 2.8662, bands 2.8662
Second-neighbour matrix element = +0.1 eV (energies from Dirac point)
  edge level at k = pi: 0.1000 eV
  channel numbers found within 0.3 eV: [1, 3]
  number differs from 1 between 0.034 and 0.099 eV
  first threshold: electrons 0.4079 eV, holes 0.3913 eV
On-site repulsion U = 2.7 eV, mean field, neutral ribbon
  gap = 0.1624 eV; edge-atom n_up - n_down = 0.2766
One edge atom missing, E = 0.1998 eV: T = 0.9998 of 1
One edge atom missing, E = 0.5355 eV: T = 2.9943 of 3
One edge atom missing, E = 0.8028 eV: T = 4.9546 of 5
OK
```
